**LO-TO splitting of a polar monolayer: field equations, diagonalization and a dipole lattice**

The program tests the law ω_LO² − ω_TO² = (2πS/A) q/(1 + r_eff q) for a polar monolayer in vacuum, in Hartree atomic units. Here A is the cell area, S = Z²/μ the mode strength with Born charge Z and reduced mass μ, q the in-plane wavevector, and r_eff = 2πα with α the clamped-ion sheet polarizability. It integrates the in-plane Coulomb kernel numerically, solves the field equations as a linear system, diagonalizes a two-atom dynamical matrix, and asserts agreement with the law, its initial slope, its half-value point and its plateau. It also asserts the thickness factor for a uniform polarization profile against a double average over the layer. A direct real-space sum over a square lattice of polarizable point dipoles tests the nonanalytic term, the enhanced charge and the screening factor for two directions of q. For the model parameters the law's plateau splitting is 103 cm⁻¹, and 82% of the plateau in squared frequency is reached at q = 0.3 bohr⁻¹. That wavevector is already about halfway to the zone edge for this cell area, so the plateau is a limit of the continuum law that a crystal with this cell would not reach within the zone. The dipole lattice follows the law within 4% for the wavevectors shown, while the law without screening is too large by up to a factor of about three. This is a formal test of the small-q algebra only: the site polarizability used, 0.199, exceeds the stability limit 0.196 set by the largest dipole sum, 5.099 at q = (π, 0), so such a lattice would polarize spontaneously and is not a model of a stable insulating monolayer. A stable example needs a smaller value, such as 0.85/c, where c is the dipole sum at q = 0.

## Check in Python

```python
"""Long-range dipole term and LO-TO splitting of a polar monolayer in vacuum.

Result under test (Hartree atomic units):
    w_LO^2 - w_TO^2 = (2 pi S / A) q / (1 + r_eff q),   r_eff = 2 pi alpha
A: cell area, S = Z^2/mu: mode strength, Z: Born charge, mu: reduced mass,
alpha: clamped-ion sheet polarizability, q: in-plane wavevector.
Independent roads: self-consistent field equations plus diagonalization of
a two-atom dynamical matrix, and a direct real-space sum over a square
lattice of polarizable point dipoles (lattice constant 1).
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad

# ---------- model parameters of the worked example ----------
area = 30.0
born = 2.5
mass_unit = const.atomic_mass / const.m_e
masses_u = np.array([20.0, 30.0])
masses = masses_u * mass_unit
w_to = 0.004
r_eff = 15.0
thickness = 3.0
alpha = r_eff / (2 * np.pi)
mu = masses[0] * masses[1] / masses.sum()
strength = born**2 / mu
to_wavenumber = const.value("hartree-inverse meter relationship") / 100


def plane_kernel(q):
    """In-plane Coulomb kernel from the three-dimensional one."""
    value, _ = quad(lambda k: 4 * np.pi / (q*q + k*k), 0, np.inf,
                    limit=300, epsabs=1e-10, epsrel=1e-10)
    return 2 * value / (2 * np.pi)


def squared_frequencies(q, angle=0.4):
    """Solve the field equations, then diagonalize the 4x4 matrix."""
    direction = np.array([np.cos(angle), np.sin(angle)])
    wavevector = q * direction
    field_of_p = -plane_kernel(q) * np.outer(wavevector, wavevector)
    charges = np.hstack([born * np.eye(2), -born * np.eye(2)])
    field = np.linalg.solve(np.eye(2) - alpha * field_of_p,
                            field_of_p @ charges / area)
    spring = mu * w_to**2
    springs = spring * np.kron([[1, -1], [-1, 1]], np.eye(2))
    force_constants = springs - charges.T @ field
    root_mass = np.sqrt(np.repeat(masses, 2))
    return np.linalg.eigvalsh(force_constants / np.outer(root_mass, root_mass))


def split_law(q):
    return 2 * np.pi * strength / area * q / (1 + r_eff * q)


# ---------- kernel, dynamical matrix and limits ----------
for q in (0.01, 0.1, 1.0):
    assert abs(plane_kernel(q) * q / (2 * np.pi) - 1) < 1e-7

q_table = [0.001, 0.01, 0.03, 1 / r_eff, 0.1, 0.2, 0.3]
rows = []
for q in q_table:
    levels = squared_frequencies(q)
    assert np.all(np.abs(levels[:2]) < 1e-12)      # translations stay free
    assert abs(levels[2] / w_to**2 - 1) < 1e-9     # TO feels no field
    assert abs((levels[3] - levels[2]) / split_law(q) - 1) < 1e-6
    rows.append((q, levels[3] - levels[2], np.sqrt(levels[3])))


def frequency_split(q):
    levels = squared_frequencies(q)
    return np.sqrt(levels[3]) - np.sqrt(levels[2])


slope = np.pi * strength / (area * w_to)
h = 1e-3
slope_numeric = 2 * frequency_split(h/2) / (h/2) - frequency_split(h) / h
assert abs(slope_numeric / slope - 1) < 2e-3       # O(h^2) remainder

plateau = 2 * np.pi * strength / (area * r_eff)
far = squared_frequencies(1000 / r_eff)
assert abs((far[3] - far[2]) / plateau - 1) < 2e-3  # remainder 1/(r_eff q)
half = squared_frequencies(1 / r_eff)
assert abs((half[3] - half[2]) / plateau - 0.5) < 1e-6
plateau_split = np.sqrt(w_to**2 + plateau) - w_to


# ---------- finite thickness, uniform profile ----------
def thickness_factor(x):
    return 2 * (x - 1 + np.exp(-x)) / x**2


z = (np.arange(600) + 0.5) / 600
distance = np.abs(z[:, None] - z[None, :])
for x in (0.3, 1.0, 3.0):
    assert abs(np.exp(-x * distance).mean() - thickness_factor(x)) < 2e-5
q_large = 50 / thickness
q_effective = q_large * np.exp(-50 * distance).mean()
thick_limit = q_effective / (1 + r_eff * q_effective)
assert abs(thick_limit * (r_eff + thickness / 2) - 1) < 5e-3
q_thick = 0.2
q_f = q_thick * thickness_factor(q_thick * thickness)
thick_ratio = (q_f / (1 + r_eff*q_f)) / (q_thick / (1 + r_eff*q_thick))

# ---------- microscopic square lattice of polarizable dipoles ----------
# The smooth window exp(-(R/L)^4) only speeds up the real-space sum.
n_max, window_length = 2000, 1000.0
site = np.arange(n_max + 1, dtype=float)
r2 = site[:, None]**2 + site[None, :]**2
r2[0, 0] = 1.0
weight = np.exp(-(r2 / window_length**2)**2) / r2**1.5
weight[0, 0] = 0.0
sum_xx = weight * (3 * site[:, None]**2 / r2 - 1)
sum_xy = weight * 3 * site[:, None] * site[None, :] / r2
copies = np.where(site == 0, 1.0, 2.0)


def dipole_tensor(qx, qy):
    """Field at the origin of all other dipoles exp(i q.R)."""
    cx, cy = copies * np.cos(qx * site), copies * np.cos(qy * site)
    sx, sy = 2 * np.sin(qx * site), 2 * np.sin(qy * site)
    txx = cx @ sum_xx @ cy
    tyy = cy @ sum_xx @ cx
    txy = -(sx @ sum_xy @ sy)
    return np.array([[txx, txy], [txy, tyy]])


beta = (mp.zeta(1.5, 0.25) - mp.zeta(1.5, 0.75)) / mp.mpf(4)**1.5
c_local = float(2 * mp.zeta(1.5) * beta)           # dipole sum at q = 0

residual = {}
for q in (0.04, 0.08):
    tensor = dipole_tensor(q, 0.0)
    residual[q] = tensor[0, 0] - c_local + 2 * np.pi * q
    assert abs(tensor[1, 1] - c_local) < q**2      # no linear term
residual_ratio = residual[0.08] / residual[0.04]
assert abs(residual_ratio - 4) < 0.1               # remainder is O(q^2)

# Formal small-q test: this value is above the stability limit 0.196,
# which is set by the dipole sum 5.099 at q = (pi, 0).
alpha_site = 0.9 / c_local
enhancement = 1 / (1 - alpha_site * c_local)       # Born charge / bare charge
r_lattice = 2 * np.pi * alpha_site * enhancement
micro_rows = []
for angle in (0.0, np.arctan(0.5)):
    unit = np.array([np.cos(angle), np.sin(angle)])
    for q in (0.04, 0.08, 0.16):
        tensor = dipole_tensor(*(q * unit))
        local_field = np.linalg.solve(np.eye(2) - alpha_site*tensor, tensor)
        values, vectors = np.linalg.eigh(-(local_field + local_field.T) / 2)
        micro = values[1] - values[0]
        law = 2 * np.pi * q * enhancement**2 / (1 + r_lattice * q)
        # analytic lattice terms correct the law by a relative O(q)
        assert abs(micro / law - 1) < 0.5 * q
        assert abs(vectors[:, 1] @ unit) > 0.99    # upper mode is LO
        micro_rows.append((np.degrees(angle), q, micro, law))

# ---------- printed numbers ----------
print("WORKED EXAMPLE (model parameters)")
print(f"cell area A = {area:.1f} bohr^2, Born charge = {born:.2f} e")
print(f"masses = {masses_u[0]:.0f} and {masses_u[1]:.0f} u")
print(f"reduced mass = {mu:.1f} electron masses")
print(f"w_TO = {w_to:.4f} hartree = {w_to*to_wavenumber:.1f} cm^-1")
print(f"r_eff = {r_eff:.1f} bohr, alpha = {alpha:.4f} bohr")
print(f"mode strength S = {strength:.4e} a.u.")
print(f"initial slope of w_LO - w_TO = {slope:.4e} hartree bohr")
print(f"  same from diagonalization = {slope_numeric:.4e} hartree bohr")
print(f"crossover 1/r_eff = {1/r_eff:.4f} bohr^-1")
print(f"light wavevector w_TO/c = {w_to*const.fine_structure:.2e} bohr^-1")
print(f"plateau of w_LO^2 - w_TO^2 = {plateau:.4e} hartree^2")
print(f"plateau of w_LO = {w_to + plateau_split:.6f} hartree")
print(f"plateau of w_LO - w_TO = {plateau_split:.4e} hartree"
      f" = {plateau_split*to_wavenumber:.1f} cm^-1")
print("q (bohr^-1) | r_eff q | squared split (hartree^2) | share of"
      " plateau | w_LO (hartree)")
for q, split, w_lo in rows:
    print(f"{q:.4f} | {r_eff*q:.3f} | {split:.4e} | {split/plateau:.4f}"
          f" | {w_lo:.6f}")
print(f"thickness d = {thickness:.1f} bohr; at q = {q_thick:.1f} bohr^-1:")
print(f"  factor F = {thickness_factor(q_thick*thickness):.4f},"
      f" squared split thick/thin = {thick_ratio:.4f}")
print(f"  plateau thick/thin = {r_eff/(r_eff+thickness/2):.4f}")
print("DIPOLE LATTICE (lattice constant 1, bare charge 1, mass 1)")
print(f"dipole sum at q=0: c = {c_local:.5f}")
print(f"site polarizability = {alpha_site:.5f}")
print(f"Born charge / bare charge = {enhancement:.3f}")
print(f"r_eff = {r_lattice:.4f} lattice constants")
print(f"remainder at q=0.04: {residual[0.04]:.4e},"
      f" at q=0.08: {residual[0.08]:.4e}, ratio {residual_ratio:.3f}")
print("angle (deg) | q | squared split, lattice | law | lattice/law"
      " | lattice/unscreened law")
for angle, q, micro, law in micro_rows:
    bare = law * (1 + r_lattice * q)
    print(f"{angle:.2f} | {q:.2f} | {micro:.4f} | {law:.4f}"
          f" | {micro/law:.4f} | {micro/bare:.4f}")
print("verified")
```

It prints:

```
WORKED EXAMPLE (model parameters)
cell area A = 30.0 bohr^2, Born charge = 2.50 e
masses = 20 and 30 u
reduced mass = 21874.7 electron masses
w_TO = 0.0040 hartree = 877.9 cm^-1
r_eff = 15.0 bohr, alpha = 2.3873 bohr
mode strength S = 2.8572e-04 a.u.
initial slope of w_LO - w_TO = 7.4801e-03 hartree bohr
  same from diagonalization = 7.4792e-03 hartree bohr
crossover 1/r_eff = 0.0667 bohr^-1
light wavevector w_TO/c = 2.92e-05 bohr^-1
plateau of w_LO^2 - w_TO^2 = 3.9894e-06 hartree^2
plateau of w_LO = 0.004471 hartree
plateau of w_LO - w_TO = 4.7095e-04 hartree = 103.4 cm^-1
q (bohr^-1) | r_eff q | squared split (hartree^2) | share of plateau | w_LO (hartree)
0.0010 | 0.015 | 5.8956e-08 | 0.0148 | 0.004007
0.0100 | 0.150 | 5.2035e-07 | 0.1304 | 0.004065
0.0300 | 0.450 | 1.2381e-06 | 0.3103 | 0.004152
0.0667 | 1.000 | 1.9947e-06 | 0.5000 | 0.004242
0.1000 | 1.500 | 2.3936e-06 | 0.6000 | 0.004289
0.2000 | 3.000 | 2.9920e-06 | 0.7500 | 0.004358
0.3000 | 4.500 | 3.2640e-06 | 0.8182 | 0.004389
thickness d = 3.0 bohr; at q = 0.2 bohr^-1:
  factor F = 0.8267, squared split thick/thin = 0.9502
  plateau thick/thin = 0.9091
DIPOLE LATTICE (lattice constant 1, bare charge 1, mass 1)
dipole sum at q=0: c = 4.51681
site polarizability = 0.19926
Born charge / bare charge = 10.000
r_eff = 12.5196 lattice constants
remainder at q=0.04: 1.3266e-03, at q=0.08: 5.3048e-03, ratio 3.999
angle (deg) | q | squared split, lattice | law | lattice/law | lattice/unscreened law
0.00 | 0.04 | 16.7108 | 16.7464 | 0.9979 | 0.6649
0.00 | 0.08 | 25.0737 | 25.1131 | 0.9984 | 0.4988
0.00 | 0.16 | 33.6131 | 33.4753 | 1.0041 | 0.3344
26.57 | 0.04 | 16.5955 | 16.7464 | 0.9910 | 0.6603
26.57 | 0.08 | 24.6757 | 25.1131 | 0.9826 | 0.4909
26.57 | 0.16 | 32.2128 | 33.4753 | 0.9623 | 0.3204
verified
```
